Kiessig Fringe Damping by Thickness Spread and by Wavevector Resolution

Problem

X-rays of wavelength λ strike a film at grazing angle θ and are reflected specularly. The wavevector transfer is q = (4π/λ) sin θ. Waves from the top surface and from the buried interface interfere, which gives Kiessig fringes in the reflectivity R(q). Two imperfections reduce the fringe amplitude.

Thickness spread: the thickness varies across the illuminated area as d + x, where x is Gaussian with mean zero and standard deviation s_d. The variation is slow on the scale of the lateral coherence length, so each region has a definite thickness and the intensities of the regions add.

Resolution: at a nominal setting q the instrument accepts q + y, where y is Gaussian with mean zero and standard deviation s_q, the same at every q.

Let D be the fringe amplitude divided by that of the same film without either spread. The reference film has the same absorption and interface roughness. D = 1 means no damping, and a smaller D means stronger damping.

(a) Far above the critical edge, find D for each imperfection alone. Which one depends on q?
(b) Find the fringe term when both act together. Do the two factors simply multiply?
(c) Include refraction in the film. How does each damping factor now change with q?
(d) Evaluate the results for a CeO2 film on silicon with d = 40 nm, s_d = 0.5 nm and s_q = 0.015 nm⁻¹, for q from 1 to 3 nm⁻¹. Where are the two dampings equal?
(e) How can s_d and s_q be separated in one measured curve?

Hints

1. Write the reflected amplitude as two terms, one per interface. The fringes come from the cross term of its square.
2. Both averages need the mean of exp(iux) over a Gaussian x. Ask what plays the part of u in each case.
3. For (b), average over thickness first, then over q, and complete the square once more.
4. For (c), the fringe phase is q_f d, where q_f is the wavevector transfer inside the film. How fast does this phase change with d at fixed q, and with q at fixed d?
5. For (e), look at −ln D.

Solution

(a) The two averages far above the critical edge

The film has refractive index n = 1 − δ, with δ = r_e λ² ρ_f/(2π), where r_e is the classical electron radius and ρ_f the electron density. Absorption is left out for the moment. The wavevector component along the surface is conserved. With k = 2π/λ, the normal component in the film therefore obeys

k_z² = n²k² − k² cos²θ ≈ k² sin²θ − 2δk².

Since q = 2k sin θ and q_f = 2k_z, multiplication by 4 gives

q_f² = q² − q_c², q_c² = 8k²δ = 16π r_e ρ_f.

The amplitude reflected by the top surface is

(q − q_f)/(q + q_f) = (q² − q_f²)/(q + q_f)² ≈ q_c²/(4q²) = 4π r_e ρ_f/q²,

where q_f ≈ q was used in the denominator. The buried interface gives the same form with the density step ρ_s − ρ_f, where ρ_s is the density of the substrate. Its wave has the extra phase qd. With a₁ = 4π r_e ρ_f and a₂ = 4π r_e (ρ_s − ρ_f), and with multiple reflection neglected,

q⁴R = |a₁ + a₂ exp(iqd)|² = a₁² + a₂² + 2a₁a₂ cos(qd).

A negative a₂ exchanges maxima and minima but does not affect D.

Both averages rest on one integral. For a Gaussian x of standard deviation s, completing the square gives

iux − x²/(2s²) = −(x − ius²)²/(2s²) − u²s²/2.

The first term integrates to the usual normalization, because the path of integration may be shifted by ius² for this analytic, rapidly decaying function. Hence

⟨exp(iux)⟩ = exp(−u²s²/2).

For the thickness spread, q is fixed and x multiplies q, so u = q:

⟨cos(q(d + x))⟩ = Re[exp(iqd) ⟨exp(iqx)⟩] = exp(−q²s_d²/2) cos(qd).

For the resolution, d is fixed and y multiplies d, so u = d:

⟨cos((q + y)d)⟩ = exp(−d²s_q²/2) cos(qd).

Thus the thickness factor strengthens with q and the resolution factor does not depend on q. The reason lies in the phase spread. A thickness error x shifts the phase by qx, which grows with q. A wavevector error y shifts it by yd, which is the same for every fringe. Equivalently, the blur s_q is compared with the fringe period 2π/d, and neither changes along the curve.

One approximation is hidden here. The instrument averages R, not q⁴R, so the factor q⁻⁴ also varies within the blur:

(1 + y/q)⁻⁴ ≈ 1 − 4y/q + 10y²/q².

Differentiating the Gaussian average with respect to u shows that the averages of y exp(iyd) and y² exp(iyd) are exp(−d²s_q²/2) times i d s_q² and s_q²(1 − d²s_q²). The fringe term is therefore multiplied by

1 − 4i d s_q²/q + 10 s_q²(1 − d²s_q²)/q².

For the values in (d) at q = 1 nm⁻¹ this is 1 − 0.036i + 0.0014. Its modulus exceeds 1 by 0.0014 + 0.036²/2 ≈ 0.002, which is negligible here.

(b) Both imperfections together

After the thickness average, the fringe term at q + y is the real part of exp[−(q + y)²s_d²/2 + i(q + y)d]. Multiply by the Gaussian weight of y and collect powers of y. With p = 1 + s_d²s_q², the exponent is

−p y²/(2s_q²) + y(id − q s_d²) + iqd − q²s_d²/2.

Completing the square and integrating gives a prefactor p^(−1/2) and the exponent

s_q²(id − q s_d²)²/(2p) + iqd − q²s_d²/2.

The square is −d² − 2i d q s_d² + q²s_d⁴. Since s_d²s_q² = p − 1, the terms in q² combine to

(q²s_d²/2)[(p − 1)/p − 1] = −q²s_d²/(2p),

and the imaginary terms to

iqd[1 − (p − 1)/p] = iqd/p.

The averaged fringe term is therefore

⟨cos⟩ = p^(−1/2) exp[−(q²s_d² + d²s_q²)/(2p)] cos(qd/p).

The factors do not multiply exactly, because the thickness damping itself varies within the resolution width. In the example s_d s_q = 0.0075, so p differs from 1 by 6 × 10⁻⁵ and the product is an excellent approximation. The q dependence of the envelope still comes from s_d: if s_d = 0, the envelope is constant.

(c) Refraction

Nearer the critical edge the fringe phase is q_f d. At fixed q, a thickness error shifts it by q_f x, so u = q_f and

D_t = exp(−q_f²s_d²/2).

Multiple reflection does not alter this factor. Without absorption, R at fixed q is a periodic function of q_f d, and the average multiplies its first harmonic by D_t.

At fixed d, differentiation of q_f² = q² − q_c² gives dq_f/dq = q/q_f. A wavevector error therefore shifts the phase by d(q/q_f)y, and

D_r = exp[−(d s_q q/q_f)²/2].

This keeps the linear term in y. The second derivative of q_f is −q_c²/q_f³, so the linear form needs d q_c²s_q²/(2q_f³) ≪ 1. The condition fails close to q_c, where q_f tends to zero. At q = 1 nm⁻¹ in the example the left side is 0.002. The condition is not sufficient for an absorbing film. At q = 0.60 nm⁻¹ in the example the left side is 0.04 and the formula gives 0.506; the full optics of (d) gives 0.502 without absorption but 0.545 with it.

The trends follow from the logarithmic derivatives:

d(ln D_t)/dq = −q s_d²,
d(ln D_r)/dq = +d²s_q² q q_c²/q_f⁴.

The signs are opposite. Thickness damping strengthens with q. Resolution damping weakens slightly and tends to the constant exp(−d²s_q²/2), because refraction crowds the fringes together near the edge and a fixed blur then covers more of a fringe. So, for constant s_q, the thickness contribution is the one of the two that strengthens, but the resolution contribution is constant only well above q_c.

(d) CeO2 on silicon

The material and instrument values are rough typical ones. A cubic CeO2 cell of edge 0.541 nm holds four formula units of 58 + 2 × 8 = 74 electrons, so ρ_f = 296/0.541³ = 1869 nm⁻³. Silicon, with eight atoms in a cell of edge 0.543 nm, has ρ_s = 700 nm⁻³. Atomic numbers serve as scattering factors, which neglects dispersion corrections. The result is q_c = 0.515 nm⁻¹. A dispersion correction of two electrons per formula unit would lower the effective ρ_f by about 3% and q_c to 0.508 nm⁻¹, so a real analysis needs tabulated values; (e) shows what a 3% density error does.

At q = 1 nm⁻¹, q_f = √(1 − 0.265) = 0.857 nm⁻¹, and with d s_q = 0.600

D_t = exp(−0.735 × 0.25/2) = 0.912,
D_r = exp[−(0.600/0.857)²/2] = 0.783.

At q = 3 nm⁻¹, q_f = 2.956 nm⁻¹, and

D_t = exp(−8.735 × 0.25/2) = 0.336,
D_r = exp[−(0.600 × 3/2.956)²/2] = 0.831.

The values in between are:

q (nm⁻¹): D_t, D_r, product
1.0: 0.912, 0.783, 0.714
1.5: 0.780, 0.815, 0.636
2.0: 0.627, 0.825, 0.517
2.5: 0.473, 0.829, 0.392
3.0: 0.336, 0.831, 0.279

The limit of D_r at large q is 0.835. Over this range the thickness factor falls by nearly two thirds, while the resolution factor rises by 6%.

These formulas can be compared with a fuller calculation. The reflectivity of the single film was computed with multiple reflection and absorption, the latter through an imaginary part of the refractive index equal to 0.13δ in the film and 0.023δ in the substrate. It was averaged numerically over both Gaussians. The local fringe amplitude came from a least-squares fit of q⁴R over about two fringes, and was divided by that of the unsmeared curve. At the five values of q, D_t agrees to four decimals. D_r differs most at q = 1 nm⁻¹, where the full value is 0.7843 and the formula gives 0.7828. This relative excess of 0.002 has the size estimated in (a) for the variation of q⁻⁴.

The dampings are equal when q_f s_d = d s_q q/q_f, that is, q_f² = aq with a = d s_q/s_d = 1.2 nm⁻¹. Substituting q_f² = q² − q_c² gives q² − aq − q_c² = 0, whose positive root is

q = [a + √(a² + 4q_c²)]/2 = [1.2 + √(1.44 + 1.06)]/2 = 1.39 nm⁻¹.

The full calculation also gives 1.39 nm⁻¹; without refraction the answer would be 1.20 nm⁻¹. Below the crossing resolution dominates, and above it thickness spread does.

(e) Separating the two spreads

Taking the logarithm of D = D_t D_r gives

−ln D = A q_f² + B q²/q_f², A = s_d²/2, B = d²s_q²/2.

This is linear in A and B, and the two functions of q have different shapes. A least-squares fit to the five fully computed values of D gives A = 0.1251 nm² and B = 0.1787, hence

s_d = √(2A) = 0.500 nm, s_q = √(2B)/d = 0.0149 nm⁻¹.

This recovery uses noise-free values and an exact reference. Because q²/q_f² falls only from 1.36 to 1.03 over the range, an error in the scale of the reference amplitude goes mostly into B: a 5% error adds 0.051 to −ln D and 0.040 to B. If all values of D are 5% too low, the fit gives s_q = 0.0165 nm⁻¹ while s_d moves only to 0.503 nm. A film whose density is 3% below that assumed in the reference gives s_q = 0.0168 nm⁻¹ and s_d = 0.507 nm. The intercept yields s_q only when the density contrast and the normalization are well known.

If refraction is ignored by setting q_f = q, the relation becomes a straight line in q², with slope s_d²/2 and intercept d²s_q²/2. Fitted to the same five values, that line gives s_d = 0.488 nm and s_q = 0.0156 nm⁻¹, which are 2% too low and 4% too high relative to the inputs. The slope is too small because q²/q_f² = 1 + q_c²/q_f² falls with q and offsets part of the rise due to the thickness spread.

The model and a real film

The chosen s_q corresponds to a full width at half maximum of 0.05° in 2θ at λ = 0.154 nm, a plausible setting for a laboratory diffractometer with a copper source. A fixed angular width gives s_q proportional to cos θ, which falls by 0.07% up to q = 3 nm⁻¹, so the angular part of s_q is constant to good accuracy. A spread of wavelengths adds a part that grows with q; the unfiltered copper doublet of Variation 2 widens s_q by 2.7% at q = 3 nm⁻¹. Absorption is not small: it multiplies the wave from the buried interface by 0.45 at q = 1 nm⁻¹ and by 0.79 at q = 3 nm⁻¹. This rise with q would hide part of the thickness damping if the reference film were taken as transparent. An SiO2 layer between film and silicon, with a rough density of 2.2 g/cm³, has a density step to silicon that is 3% of the CeO2/Si step. Depending on its thickness, it changes the buried amplitude by up to about twice that fraction. A reacted layer of another density is not covered by this estimate. The interface roughness is also assumed to be known, and the first variation shows how much this can matter.

Variation 1: roughness instead of thickness spread

Let the top and buried interfaces have independent Gaussian height variations of standard deviations s₁ and s₂, now on lateral scales shorter than the coherence length. What happens to the fringe visibility, the ratio of fringe amplitude to mean level?

Amplitudes are now averaged before squaring. Far above q_c each interface amplitude acquires its own Gaussian factor:

q⁴R = |a₁ exp(−q²s₁²/2) + a₂ exp(−q²s₂²/2) exp(iqd)|².

The mean level is a₁² exp(−q²s₁²) + a₂² exp(−q²s₂²), and the fringe amplitude is multiplied by exp[−q²(s₁² + s₂²)/2]. If s₁ = s₂, mean and fringe share the same factor and the visibility does not change. A slow thickness spread, in contrast, leaves the mean level alone and reduces the visibility.

Unequal roughness spoils this distinction. Take s₁ = 0.3 nm and s₂ = 0.5 nm at q = 3 nm⁻¹. The fringe factor is exp(−9 × 0.34/2) = 0.217. With |a₂|/a₁ = (ρ_f − ρ_s)/ρ_f = 0.626 from the unrounded densities, the mean level is multiplied by

[exp(−0.81) + 0.626² exp(−2.25)]/(1 + 0.626²) = 0.349.

The visibility is multiplied by 0.217/0.349 = 0.62. Read as thickness damping exp(−q²s²/2), this would mean

s = √(−2 ln 0.62)/3 = 0.33 nm.

Added in quadrature to a true spread of 0.5 nm, it would give an apparent 0.60 nm, about 20% too large. These numbers treat the film as transparent. With the absorption factor 0.79 the amplitude ratio becomes 0.496, the mean level is multiplied by 0.378 and the visibility by 0.57, so s = 0.35 nm and the apparent spread is 0.61 nm. The sign of the effect depends on the film. Visibility is largest when the two interface amplitudes are equal. Here the buried one is the weaker, so extra roughness there lowers the visibility, whereas extra roughness at the top would at first raise it.

The remedy is to include the roughness in the reference. The mean level constrains it only in part, because the top interface dominates the mean while s₂² adds to s_d² in the fringe amplitude. With s₂ set to 0.4 or 0.6 nm instead of 0.5 nm and s₁ refitted, the mean level of the absorbing film from q = 1 to 3 nm⁻¹ changes by less than 2% (up to 4% for a transparent film), yet the inferred s_d becomes about 0.57 or 0.38 nm. When the full calculation of (d) was repeated with these roughness values in both the smeared and the reference curve, D at q = 3 nm⁻¹ was 0.279, as before.

Variation 2: constant relative resolution

Suppose that the resolution width grows with q, s_q = fq with constant f, as for a spread of wavelengths at fixed angle. Can it still be told apart from a thickness spread?

Far above q_c, substitution into the result of (a) gives

D_r = exp(−d²f²q²/2) = exp[−q²(fd)²/2].

This is the damping of a thickness spread fd. In this range the q dependence of D for one film cannot separate the two, and the fit returns √(s_d² + f²d²). With refraction the fit of (e) also returns a constant s_q that is not there: for the film of (d) with f = 0.005 it gives 0.539 nm and s_q = 0.0034 nm⁻¹. The statement in (c) therefore depends on constant s_q. Films of different d but equal s_d would separate them, since fd grows with thickness.

The copper Kα doublet is a case in point. Take two lines with weights 2/3 and 1/3 and a rough relative splitting ε = 0.0025. The relative standard deviation is ε√(2/9), so the equivalent thickness spread is

40 nm × 0.0025 × 0.471 = 0.047 nm.

At q = 3 nm⁻¹ the two fringe phases differ by qdε = 0.30, and the fringe amplitude is multiplied by

|2/3 + (1/3) exp(0.30i)| = √(5/9 + (4/9) cos 0.30) = 0.990.

The Gaussian formula gives exp[−(3 × 0.047)²/2] = 0.990 as well. In quadrature with 0.5 nm the doublet raises the apparent spread to 0.502 nm, an error of 0.4%. While qdε stays below about 1, its contribution is proportional to d and matters more for a thicker film with the same s_d. Beyond that the doublet gives beats, not Gaussian damping: the factor falls to 1/3 at qdε = π, near d = 420 nm for q = 3 nm⁻¹, and returns to 1 at qdε = 2π.
